# Gerischer impedance of a metal ion supplied by an abundant complex: test program

```python
"""
Result under test: faradaic impedance of an electrode whose active metal ion is
supplied by first-order dissociation of an abundant inactive complex,
    Z_F = R_t * (1 + q / sqrt(D (k + j w))),
whose second (Gerischer) term has the finite zero-frequency value R_t q / sqrt(D k).

D   diffusivity of the active ion          k   pseudo-first-order recombination rate
k_d dissociation rate constant             w   angular frequency
R_t 1/(di/dE) at fixed surface concentration of the active ion
q   -(di/dc0)/(n F), c0 = surface concentration of the active ion
"Surface response" G: fall of c0 per unit molar flux consumed at the electrode.
All internal quantities are SI; anodic current is positive.
"""
import numpy as np
from scipy.constants import R, physical_constants
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

F = physical_constants["Faraday constant"][0]

# Round parameters. Complex and ligand concentrations are roughly those of a warm
# copper pyrophosphate bath; ratio and k_d are illustrative, and the recombination
# constant they imply, about 6e3 L/(mol s), is far too slow for copper(II).
n_el = 2
T = 323.15
y_bulk = 300.0        # inactive complex, mol/m3
l_bulk = 400.0        # free ligand, mol/m3
ratio = 2.0e-3        # active ion / complex at equilibrium
k_d = 5.0             # 1/s
D, D_y, D_l = 6e-10, 5e-10, 8e-10
alpha = 0.5           # cathodic transfer coefficient
i_plate = 50.0        # magnitude of plating current density, A/m2
delta = 20e-6         # stirred diffusion layer, m
C_dl = 0.2            # double-layer capacitance, F/m2
sigma = 20.0          # bath conductivity, S/m
bump = 5e-6           # radius of a convex surface feature, m

c_eq = ratio * y_bulk
k = k_d / ratio
mu = np.sqrt(D / k)
V_T = R * T / F


def make_mesh(length, n, stretch, bend=0.0):
    """Finite volumes from electrode to a boundary held at bulk composition.
    bend = 1/radius for the outside of a sphere, 0 for a plane."""
    s = np.linspace(0, 1, n + 1)
    x = length * np.expm1(stretch * s) / np.expm1(stretch)
    faces = np.concatenate(([0.0], (x[1:] + x[:-1]) / 2))
    volume = np.diff(faces + bend * faces**2 + bend**2 * faces**3 / 3)
    link = (1 + bend * faces[1:])**2 / np.diff(x)
    lap = (-np.diag(link) - np.diag(np.append(0.0, link[:-1]))
           + np.diag(link[:-1], 1) + np.diag(link[:-1], -1))
    return lap, volume


def response_numeric(w, rate, mesh):
    lap, vol = mesh
    unit = np.zeros(len(vol), complex)
    unit[0] = 1.0
    return -np.linalg.solve(D * lap - np.diag((rate + 1j * w) * vol), unit)[0]


def response_formula(w):
    return 1 / np.sqrt(D * (k + 1j * w))


def three_species(flux, freqs, mesh, ligand=l_bulk, Dy=D_y, Dl=D_l):
    """Complex, active ion and ligand, all free to vary. Steady state at the
    given consumed flux, then linear response of the active ion at the surface."""
    lap, vol = mesh
    m = len(vol)
    k2 = k_d * y_bulk / (c_eq * ligand)
    z = np.zeros(3 * m)
    source = np.zeros(3 * m)
    source[m], source[2 * m] = -1.0, 1.0
    transport = np.zeros((3 * m, 3 * m))
    for a, diff in enumerate((Dy, D, Dl)):
        transport[a*m:(a+1)*m, a*m:(a+1)*m] = diff * lap

    def jacobian(state):
        c_now, l_now = c_eq + state[m:2*m], ligand + state[2*m:]
        slopes = (k_d * np.ones(m), -k2 * l_now, -k2 * c_now)
        jac = transport.copy()
        idx = np.arange(m)
        for a, sign in enumerate((-1, 1, 1)):
            for b in range(3):
                jac[a*m + idx, b*m + idx] += sign * vol * slopes[b]
        return jac

    for _ in range(7):
        net = vol * (k_d * (y_bulk + z[:m])
                     - k2 * (c_eq + z[m:2*m]) * (ligand + z[2*m:]))
        resid = transport @ z + np.concatenate((-net, net, net)) + flux * source
        step = np.linalg.solve(jacobian(z), -resid)
        z = z + step
    assert np.max(np.abs(step)) < 1e-5 * c_eq
    jac = jacobian(z)
    out = []
    for w in freqs:
        mat = jac - 1j * w * np.diag(np.tile(vol, 3))
        out.append(np.linalg.solve(mat, source.astype(complex))[m])
    surface = (y_bulk + z[0], c_eq + z[m], ligand + z[2*m])
    return surface, np.array(out)


def driven_impedance(kc0, ka0, a_c, a_a, w, amplitude=5e-4):
    """Integrate the nonlinear electrode problem in time under a sinusoidal
    potential and return the ratio of fundamental components E/i."""
    lap, vol = make_mesh(12 * mu, 200, 3.0)
    B = D * lap - np.diag(k * vol)
    upper, lower, main = np.diag(B, 1), np.diag(B, -1), np.diag(B)
    per_cycle = 400
    cycles = 6 if w <= k else 14
    dt = 2 * np.pi / w / per_cycle
    dev = np.zeros(len(vol))
    kc, ka = kc0, ka0
    sum_E = sum_i = 0.0
    for s in range(1, cycles * per_cycle + 1):
        theta = 1.0 if s <= per_cycle else 0.5
        old = B @ dev
        old[0] -= kc * (c_eq + dev[0]) - ka
        phase = w * s * dt
        E = amplitude * np.sin(phase)
        kc, ka = kc0 * np.exp(-a_c * E / V_T), ka0 * np.exp(a_a * E / V_T)
        band = np.zeros((3, len(vol)))
        band[0, 1:], band[2, :-1] = -theta * upper, -theta * lower
        band[1] = vol / dt - theta * main
        band[1, 0] += theta * kc
        rhs = vol * dev / dt + (1 - theta) * old
        rhs[0] -= theta * (kc * c_eq - ka)
        dev = solve_banded((1, 1), band, rhs)
        if s > (cycles - 1) * per_cycle:
            current = n_el * F * (ka - kc * (c_eq + dev[0]))
            sum_E += E * np.exp(-1j * phase)
            sum_i += current * np.exp(-1j * phase)
    return sum_E / sum_i


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


layer = make_mesh(delta, 300, 5.0)
deep = make_mesh(1e-2, 400, 11.0)

# Transfer function, its low-frequency slope and its peak
for w in (0.0, 0.1 * k, k, 10 * k):
    assert close(response_numeric(w, k, layer), response_formula(w), 1e-3)
G0 = 1 / np.sqrt(D * k)
low = response_numeric(1e-2 * k, k, layer)
assert close(-low.imag / low.real, 0.5e-2, 2e-3)
peak = minimize_scalar(lambda u: response_numeric(k * np.exp(u), k, layer).imag,
                       bounds=(-1.5, 2.5), method="bounded",
                       options={"xatol": 1e-5})
assert close(np.exp(peak.x), np.sqrt(3), 5e-3)
assert close(-peak.fun / G0, 1 / (2 * np.sqrt(2)), 1e-3)

# Without the reaction the response keeps growing as frequency falls
growth = abs(response_numeric(1.0, 0.0, deep) / response_numeric(100.0, 0.0, deep))
assert close(growth, 10.0, 5e-3)

# Plating state and steady polarization curve
i_k = n_el * F * c_eq * np.sqrt(D * k)
flux = i_plate / (n_el * F)
c_surface = c_eq - flux * G0
k_c = flux / c_surface
R_t = V_T / (alpha * i_plate)
Z_G0 = V_T / (alpha * (i_k - i_plate))


def steady_current(rate_c):
    lap, vol = layer
    A = D * lap - np.diag(k * vol)
    A[0, 0] -= rate_c
    b = np.zeros(len(vol))
    b[0] = rate_c * c_eq
    return -n_el * F * rate_c * (c_eq + np.linalg.solve(A, b)[0])


assert close(-steady_current(1e4), i_k, 1e-3)
assert close(-steady_current(k_c), i_plate, 1e-3)
dE = 1e-4
slope = 2 * dE / (steady_current(k_c * np.exp(-alpha * dE / V_T))
                  - steady_current(k_c * np.exp(alpha * dE / V_T)))
assert close(slope, R_t + Z_G0, 1e-3)

# Impedance from time integration, under plating current and at equilibrium
def Z_faradaic(w):
    return R_t * (1 + k_c * response_formula(w))


Z_time = driven_impedance(k_c, 0.0, alpha, n_el - alpha, k)
assert close(Z_time, Z_faradaic(k), 2e-3)
assert close(Z_time - R_t, Z_faradaic(k) - R_t, 5e-3)
Z_time_fast = driven_impedance(k_c, 0.0, alpha, n_el - alpha, 3 * k)
assert close(Z_time_fast - R_t, Z_faradaic(3 * k) - R_t, 5e-3)
Z_eq0 = R * T / (n_el**2 * F**2 * c_eq * np.sqrt(D * k))
for i0 in (i_k, 3 * i_k):
    Z_eq_time = driven_impedance(i0 / (n_el * F * c_eq), i0 / (n_el * F),
                                 alpha, n_el - alpha, k)
    gerischer_part = Z_eq_time - R * T / (n_el * F * i0)
    assert close(gerischer_part, Z_eq0 / np.sqrt(1 + 1j), 5e-3)

# Finite reservoir: equal diffusivities, ligand effectively fixed
def response_reservoir(w, depth):
    lam = k * (1 + ratio)
    a, b = np.sqrt(1j * w / D), np.sqrt((1j * w + lam) / D)
    ta, tb = (1, 1) if depth is None else (np.tanh(depth * a), np.tanh(depth * b))
    return (ratio * ta / (D * a) + tb / (D * b)) / (1 + ratio)


test_w = (0.5, 5.0, k)
_, G_pool = three_species(0.0, test_w, layer, ligand=1e9, Dy=D, Dl=D)
for w, g in zip(test_w, G_pool):
    assert close(-g if g.real < 0 else g, response_reservoir(w, delta), 1e-3)
_, G_deep = three_species(0.0, (1e-3,), deep, ligand=1e9, Dy=D, Dl=D)
assert close(G_deep[0], response_reservoir(1e-3, None), 5e-3)
assert abs(G_deep[0]) > 2 * G0

# Moving ligand and unequal diffusivities, near equilibrium
extra = c_eq * delta * (1 / (D_y * y_bulk) + 2 / (D_l * l_bulk))
_, G_rest = three_species(0.0, (0.0,), layer)
assert close(G_rest[0].real - G0, extra, 0.05)

# Same plating current with depletion of complex and build-up of ligand
w_mid = 2 * np.pi * 30.0
(y_s, c_s, l_s), G_full = three_species(flux, (0.0, w_mid), layer)
Z_full = R_t * flux / c_s * G_full

# Convex surface
curved = response_numeric(0.0, k, make_mesh(delta, 300, 5.0, bend=1 / bump)).real
assert close(curved, 1 / (D * (1 / mu + 1 / bump)), 2e-3)


def migration_share(charge, diff, conc):
    """Migration flux of an ion in the ohmic field i/sigma, divided by the flux
    i/(n F). The diffusion potential is left out. In dilute-solution theory the
    assumed sigma is too low for the assumed diffusivities: the transport numbers
    of complex and ligand would sum to more than 1, so the shares are only rough."""
    return n_el * charge * F**2 * diff * conc / (R * T * sigma)


cm2 = 1e4
print("INPUTS (round; copper pyrophosphate concentrations, illustrative kinetics)")
print(f"temperature: {T:.2f} K; electrons n: {n_el}; alpha: {alpha}")
print(f"complex: {y_bulk/1e3:.3f} mol/L; free ligand: {l_bulk/1e3:.3f} mol/L")
print(f"K = active ion / complex: {ratio:.1e}")
print(f"dissociation rate constant k_d: {k_d:.1f} 1/s")
print(f"D active, complex, ligand: {D*cm2:.1e}, {D_y*cm2:.1e}, {D_l*cm2:.1e} cm2/s")
print(f"plating current density: {i_plate/10:.2f} mA/cm2")
print(f"stirred layer: {delta*1e6:.0f} um; double layer: {C_dl*100:.0f} uF/cm2")
print(f"bath conductivity: {sigma/100:.2f} S/cm")
print("RESULTS OF THE ABUNDANT-COMPLEX MODEL")
print(f"active ion at equilibrium: {c_eq/1e3:.2e} mol/L")
print(f"recombination rate k: {k:.0f} 1/s; k/(2 pi): {k/2/np.pi:.1f} Hz")
print(f"reaction-layer thickness: {mu*1e9:.1f} nm")
print(f"kinetic limiting current: {i_k/10:.3f} mA/cm2")
print(f"surface / equilibrium active ion when plating: {c_surface/c_eq:.4f}")
print(f"Z_G(0) at equilibrium: {Z_eq0*cm2:.4f} ohm cm2")
print(f"R_t when plating: {R_t*cm2:.3f} ohm cm2")
print(f"Z_G(0) when plating: {Z_G0*cm2:.3f} ohm cm2 = {Z_G0:.3e} ohm m2")
print(f"R_t + Z_G(0): {(R_t+Z_G0)*cm2:.3f} ohm cm2")
print(f"numerical slope of steady curve: {slope*cm2:.3f} ohm cm2")
print("Z_G when plating: w/k, frequency Hz, Re, -Im (ohm cm2), phase (deg)")
for m in (0.01, 0.1, 1.0, np.sqrt(3), 10.0, 100.0):
    zg = Z_G0 / np.sqrt(1 + 1j * m)
    print(f"  {m:8.3f} {m*k/2/np.pi:10.2f} {zg.real*cm2:8.4f} "
          f"{-zg.imag*cm2:8.4f} {np.degrees(np.angle(zg)):8.2f}")
print(f"time integration at w=k, Z_F: {Z_time.real*cm2:.3f} "
      f"{Z_time.imag*cm2:+.3f}j ohm cm2")
print(f"formula at w=k, Z_F: {Z_faradaic(k).real*cm2:.3f} "
      f"{Z_faradaic(k).imag*cm2:+.3f}j ohm cm2")
print(f"numerical peak of -Im Z_G at w/k: {np.exp(peak.x):.4f}")
print("NEGLECTED EFFECTS")
Z_dl = 1 / (1 / Z_faradaic(k) + 1j * k * C_dl)
print(f"with double layer at w=k: {Z_dl.real*cm2:.3f} {Z_dl.imag*cm2:+.3f}j ohm cm2")
print(f"complex at surface / bulk: {y_s/y_bulk:.4f}")
print(f"ligand at surface / bulk: {l_s/l_bulk:.4f}")
print(f"active ion at surface / bulk equilibrium: {c_s/c_eq:.4f}")
print(f"three-species concentration part at 0 Hz: {Z_full[0].real*cm2:.3f} ohm cm2")
print(f"  relative to Z_G(0): {Z_full[0].real/Z_G0:.3f}")
Z_mid = Z_G0 / np.sqrt(1 + 1j * w_mid / k)
print(f"modulus at 30 Hz, three-species: {abs(Z_full[1])*cm2:.3f} ohm cm2")
print(f"modulus at 30 Hz, Gerischer: {abs(Z_mid)*cm2:.3f} ohm cm2")
print(f"near equilibrium, extra/Gerischer response at 0 Hz, estimate: {extra/G0:.4f}")
print(f"  same from three-species solution: {(G_rest[0].real-G0)/G0:.4f}")
print(f"K^2 k/(2 pi), Warburg return in deep still bath, fixed ligand and equal D: {ratio**2*k/2/np.pi:.2e} Hz")
print(f"migration share, active ion (charge 2): {migration_share(2, D, c_eq):.1e}")
print(f"migration share, complex (charge 6; sigma too low for these D): {migration_share(6, D_y, y_bulk):.2f}")
print(f"migration share, ligand (charge 4; sigma too low for these D): {migration_share(4, D_l, l_bulk):.2f}")
print(f"convex radius {bump*1e6:.0f} um, response / flat at 0 Hz: {curved/G0:.3f}")
print(f"series resistance of 1 mm of bath: {1e-3/sigma*cm2:.2f} ohm cm2")
print("finished without a failed check")
```

It prints:

```
INPUTS (round; copper pyrophosphate concentrations, illustrative kinetics)
temperature: 323.15 K; electrons n: 2; alpha: 0.5
complex: 0.300 mol/L; free ligand: 0.400 mol/L
K = active ion / complex: 2.0e-03
dissociation rate constant k_d: 5.0 1/s
D active, complex, ligand: 6.0e-06, 5.0e-06, 8.0e-06 cm2/s
plating current density: 5.00 mA/cm2
stirred layer: 20 um; double layer: 20 uF/cm2
bath conductivity: 0.20 S/cm
RESULTS OF THE ABUNDANT-COMPLEX MODEL
active ion at equilibrium: 6.00e-04 mol/L
recombination rate k: 2500 1/s; k/(2 pi): 397.9 Hz
reaction-layer thickness: 489.9 nm
kinetic limiting current: 14.180 mA/cm2
surface / equilibrium active ion when plating: 0.6474
Z_G(0) at equilibrium: 0.9819 ohm cm2
R_t when plating: 11.139 ohm cm2
Z_G(0) when plating: 6.067 ohm cm2 = 6.067e-04 ohm m2
R_t + Z_G(0): 17.205 ohm cm2
numerical slope of steady curve: 17.205 ohm cm2
Z_G when plating: w/k, frequency Hz, Re, -Im (ohm cm2), phase (deg)
     0.010       3.98   6.0664   0.0303    -0.29
     0.100      39.79   6.0440   0.3014    -2.86
     1.000     397.89   4.7131   1.9522   -22.50
     1.732     689.16   3.7150   2.1449   -30.00
    10.000    3978.87   1.4189   1.2841   -42.14
   100.000   39788.74   0.4311   0.4268   -44.71
time integration at w=k, Z_F: 15.851 -1.952j ohm cm2
formula at w=k, Z_F: 15.852 -1.952j ohm cm2
numerical peak of -Im Z_G at w/k: 1.7321
NEGLECTED EFFECTS
with double layer at w=k: 8.648 -8.024j ohm cm2
complex at surface / bulk: 0.9664
ligand at surface / bulk: 1.0319
active ion at surface / bulk equilibrium: 0.5903
three-species concentration part at 0 Hz: 7.594 ohm cm2
  relative to Z_G(0): 1.252
modulus at 30 Hz, three-species: 6.576 ohm cm2
modulus at 30 Hz, Gerischer: 6.058 ohm cm2
near equilibrium, extra/Gerischer response at 0 Hz, estimate: 0.1898
  same from three-species solution: 0.1828
K^2 k/(2 pi), Warburg return in deep still bath, fixed ligand and equal D: 1.59e-03 Hz
migration share, active ion (charge 2): 2.5e-04
migration share, complex (charge 6; sigma too low for these D): 0.31
migration share, ligand (charge 4; sigma too low for these D): 0.44
convex radius 5 um, response / flat at 0 Hz: 0.911
series resistance of 1 mm of bath: 0.50 ohm cm2
finished without a failed check
```
